\section*{Mean kinetic energy per electron in ballistic injection over a barrier}

\section{The question}

A source contact at temperature $T$ injects electrons ballistically over a smooth potential barrier into a transistor channel. Transport is along $x$, and the barrier varies only along $x$. At its crest the electrons are free to move in $d$ directions: $d=1$ for a wire, $2$ for a film, $3$ for a bulk channel. The band is parabolic, with mass $m$.

Let $K$ be the kinetic energy of free motion at the crest, measured from the band edge there, or from the subband edge $E_{\rm top}$ if the channel is confined. Confinement energy and barrier height are therefore not part of $K$. Write $\eta=(\mu-E_{\rm top})/kT$, where $\mu$ is the source Fermi level. Until told otherwise, assume that $e^{\eta}\ll1$, that every electron with enough longitudinal energy passes, and that none tunnels. Consider only the stream injected by the source.

\section{Part (a): what is being averaged}

\emph{Write the mean of $K$ per electron crossing the crest as a ratio of integrals over wavevector.}

\textbf{Answer.} Without scattering, a forward-moving state at the crest has the occupation of the source state that feeds it. In the nondegenerate limit this is $f=e^{\eta-K/kT}$.

In a time $dt$, an electron with velocity $v_x>0$ crosses if it lies within $v_x\,dt$ upstream of the crest. The number crossing from a cell $d^dk$ is thus proportional to $v_x f\,d^dk\,dt$. Spin and normalization factors cancel in the mean:
\begin{equation}
\langle K\rangle=\frac{\int_{v_x>0}K\,v_x f\,d^dk}{\int_{v_x>0}v_x f\,d^dk}.
\label{eq:mean}
\end{equation}
The weight $v_x$ is there because a fast electron arrives from a longer stretch of channel in the same time.

\section{Part (b): the wire}

\emph{Evaluate the mean for $d=1$.}

\textbf{Answer.} Here $K=E_x=\hbar^2k_x^2/2m$. Since $v_x=\hbar^{-1}dE_x/dk_x$, we have $v_x\,dk_x=dE_x/\hbar$. The factors $e^\eta$ and $1/\hbar$ cancel, leaving
\begin{equation}
\langle E_x\rangle=\frac{\int_0^\infty E_x e^{-E_x/kT}dE_x}{\int_0^\infty e^{-E_x/kT}dE_x}
=\frac{(kT)^2}{kT}=kT .
\end{equation}
The numerator follows by parts: the boundary term vanishes, and what remains is $kT\int_0^\infty e^{-E_x/kT}dE_x=(kT)^2$.

\section{Part (c): film and bulk}

\emph{Extend the result to $d=2$ and $d=3$.}

\textbf{Answer.} Now $K=E_x+E_y$, or $E_x+E_y+E_z$. The exponential factorizes and $v_x$ depends on $k_x$ alone, so the $x$ average is still $kT$. For a transverse direction the weight $v_x$ cancels. With $b=\hbar^2/2mkT$,
\begin{equation}
\langle E_y\rangle=\frac{\hbar^2}{2m}\,
\frac{\int_{-\infty}^{\infty}k_y^2e^{-bk_y^2}dk_y}{\int_{-\infty}^{\infty}e^{-bk_y^2}dk_y}
=\frac{\hbar^2}{2m}\,\frac{1}{2b}=\frac{kT}{2}.
\end{equation}
The ratio $1/2b$ comes from integrating $k_y\,(k_ye^{-bk_y^2})$ by parts. Adding $d-1$ transverse terms gives
\begin{equation}
\langle K\rangle=kT+(d-1)\frac{kT}{2}=\frac{d+1}{2}\,kT:
\qquad kT,\quad \tfrac32kT,\quad 2kT .
\label{eq:law}
\end{equation}

\section{Part (d): physical content}

\emph{Compare this with the mean over forward-moving electrons present at the crest at one instant. Does the result depend on the barrier height, or on an anisotropic mass?}

\textbf{Answer.} For electrons present at one instant the weight $v_x$ is absent. The $x$ integral is then half of a symmetric Gaussian integral in both numerator and denominator, so it gives $kT/2$ like the others. The instantaneous mean is $d\,kT/2$, and the crossing weight adds $kT/2$.

For the height, let an electron have longitudinal energy $E_s$ in a source region of flat potential, a height $U$ below the crest. The crossing electrons have $E_s=U+E_x$ with $E_x>0$, and their weight is
\begin{equation}
e^{-E_s/kT}dE_s=e^{-U/kT}\,e^{-E_x/kT}dE_x .
\end{equation}
The factor $e^{-U/kT}$ reduces the number that cross but cancels in the mean.

This was tested on a random gas of three million electrons, placed uniformly before a step barrier with Maxwell velocities and no crossing weight. Those that reached the step in a fixed time with enough longitudinal energy were counted. For the film their mean $K$ was $1.496\pm0.003\,kT$ at zero height and $1.497\pm0.005\,kT$ at height $kT$, where the uncertainties are standard errors. Both agree with $\tfrac32kT$.

For an anisotropic mass tensor $M$, possibly tilted, write $K=\frac12\mathbf v^{T}M\mathbf v$ and put $\mathbf u=M^{1/2}\mathbf v$. Then $K=\frac12|\mathbf u|^2$ and $v_x=\mathbf a\cdot\mathbf u$, with $\mathbf a=M^{-1/2}\hat{\mathbf x}$. Rotating the first axis of $\mathbf u$ onto $\mathbf a$ gives $v_x=|\mathbf a|u_1$. The constants cancel and the isotropic integral returns, so equation (\ref{eq:law}) is unchanged.

\section{Part (e): a GaN film near turn-on}

\emph{Take $m=0.20\,m_0$, $T=300$ K and $\eta=-3$. Find the mean energies, and for a film with one occupied subband find the current and the kinetic power per unit width.}

\textbf{Answer.} With $kT=25.85$ meV, the means are $25.85$ meV (wire), $38.78$ meV (film) and $51.70$ meV (bulk).

The density of forward-moving electrons in the film, with two spins, is half of a full Gaussian integral:
\begin{equation}
n_+=\frac12\,\frac{2e^\eta}{(2\pi)^2}\int e^{-\hbar^2k^2/2mkT}d^2k
=\frac{e^\eta}{4\pi^2}\,\frac{2\pi mkT}{\hbar^2}
=\frac{mkT}{2\pi\hbar^2}\,e^\eta ,
\end{equation}
which is $5.38\times10^{10}$ cm$^{-2}$. Their mean forward velocity is
\begin{equation}
v_{\rm inj}=\frac{\int_0^\infty v\,e^{-mv^2/2kT}dv}{\int_0^\infty e^{-mv^2/2kT}dv}
=\frac{kT/m}{\frac12\sqrt{2\pi kT/m}}=\sqrt{\frac{2kT}{\pi m}},
\end{equation}
or $1.203\times10^{7}$ cm/s. The current per width is $J=qn_+v_{\rm inj}=10.36\ \mu$A/$\mu$m. Each electron carries $38.78$ meV on average, so the kinetic power per width is
\begin{equation}
10.36\ \mu{\rm A}/\mu{\rm m}\times0.03878\ {\rm V}=0.402\ \mu{\rm W}/\mu{\rm m}.
\end{equation}

\section{Part (f): degeneracy}

\emph{Find the leading correction in $e^\eta$, and say what happens when the film is turned on.}

\textbf{Answer.} At fixed transverse wavevector, $v_x\,dk_x=dE/\hbar$, where $E$ is now the total kinetic energy. The transverse wavevectors allowed at energy $E$ fill a region of radius $k(E)$ in $d-1$ dimensions, whose size grows as $k^{d-1}\propto E^{p}$ with $p=(d-1)/2$. Hence, with $\varepsilon=E/kT$,
\begin{equation}
\frac{\langle K\rangle}{kT}=\frac{\int_0^\infty\varepsilon^{p+1}f\,d\varepsilon}{\int_0^\infty\varepsilon^{p}f\,d\varepsilon},
\qquad f=\frac{1}{e^{\varepsilon-\eta}+1}\simeq e^{\eta-\varepsilon}-e^{2\eta-2\varepsilon}.
\label{eq:modes}
\end{equation}
Using $\int_0^\infty\varepsilon^{s}e^{-2\varepsilon}d\varepsilon=\Gamma(s+1)/2^{s+1}$ and expanding the ratio to first order,
\begin{align}
\frac{\langle K\rangle}{kT}&\simeq\frac{\Gamma(p+2)\,[1-e^\eta2^{-(p+2)}]}{\Gamma(p+1)\,[1-e^\eta2^{-(p+1)}]}\nonumber\\
&\simeq(p+1)\left[1+e^\eta\left(2^{-(p+1)}-2^{-(p+2)}\right)\right]\nonumber\\
&=\frac{d+1}{2}\left[1+e^\eta2^{-(d+3)/2}\right].
\end{align}
The leading term confirms equation (\ref{eq:law}). The correction is positive because exclusion removes most from the low-energy states. For the film at $\eta=-3$ it is $0.0498\times0.177=0.88\%$; the full Fermi integrals give $0.86\%$. The other numbers of part (e) shift too: with Fermi occupation at $\eta=-3$ the density is $5.25\times10^{10}$ cm$^{-2}$, the current $10.19\ \mu$A/$\mu$m and the kinetic power $0.398\ \mu$W/$\mu$m.

With $5\times10^{12}$ cm$^{-2}$ injected from the source, $\eta=4.62$ and the integrals give $3.36\,kT=86.8$ meV, more than twice the nondegenerate value. For $\eta\gg1$ the occupation approaches a step, and equation (\ref{eq:modes}) tends to $\eta(p+1)/(p+2)$. This is $\frac35\eta=2.77$ for the film, so at this density thermal smearing still matters. These values assume a parabolic band and one subband. With the nonparabolicity of part (g) the same density gives $\eta=4.44$ and $84.8$ meV, and a second subband about $140$ meV above the first would lower the mean by roughly another $5$ meV, a closer one by more.

\section{Part (g): other neglected effects}

\emph{For the film of part (e), estimate the effects of band nonparabolicity, of tunnelling and reflection at the crest, and of backscattering. Take the crest to fall by $kT$ over $\ell=10$ nm, a nonparabolicity $\alpha=0.30$ eV$^{-1}$ and a mobility of $1000$ cm$^2$/Vs.}

\textbf{Answer.} \emph{Nonparabolicity.} If $E(1+\alpha E)=\hbar^2k^2/2m$, the factor $E^p$ becomes $[E(1+\alpha E)]^p\simeq E^p(1+p\alpha E)$. With $a=\alpha kT=0.0078$,
\begin{equation}
\frac{\langle K\rangle}{kT}\simeq(p+1)\frac{1+pa(p+2)}{1+pa(p+1)}\simeq(p+1)(1+pa).
\end{equation}
For the film, $p=\frac12$ and the full integral gives $+0.38\%$. For the wire, $p=0$ and there is no change.

\emph{Tunnelling and reflection.} Let the crest be $-\frac12m\omega^2x^2$. In units $\hbar=m=\omega=1$, with longitudinal energy $e$, the transmitted wave at large $x$ is $t\,e^{ix^2/2}x^{ie-1/2}$. On the left, the reflected wave is $r\,e^{ix^2/2}|x|^{ie-1/2}$. Continue the transmitted form through the upper half-plane at large $|x|$, setting $x=|x|e^{i\pi}$. The exponential $e^{ix^2/2}$ is the dominant one in the sector just before the negative axis, so its coefficient is carried over. This gives $r=t\,e^{i\pi(ie-1/2)}=-it\,e^{-\pi e}$. With $|r|^2+|t|^2=1$, and units restored,
\begin{equation}
|t|^2=\frac{1}{1+e^{-2\pi E_x/\hbar\omega}} .
\end{equation}
Let $\beta=1/kT$ and $c=2\pi/\hbar\omega$. Substituting $y=e^{-cE}$,
\begin{equation}
Z=\int_{-\infty}^{\infty}\frac{e^{-\beta E}dE}{1+e^{-cE}}
=\frac1c\int_0^\infty\frac{y^{\beta/c-1}}{1+y}\,dy=\frac{\pi/c}{\sin(\pi\beta/c)},
\end{equation}
\begin{equation}
\langle E_x\rangle=-\frac{d\ln Z}{d\beta}=\frac{\hbar\omega}{2}\cot\frac{\hbar\omega}{2kT}
\simeq kT\left[1-\frac13\left(\frac{\hbar\omega}{2kT}\right)^2\right].
\end{equation}
The integral converges for $\hbar\omega<2\pi kT$; the last form is the expansion for $\hbar\omega\ll2kT$. Tunnelling electrons count here with negative $E_x$. From $\frac12m\omega^2\ell^2=kT$, $\hbar\omega=14.04$ meV. The mean falls by $0.64$ meV, which is $1.65\%$ of the film value. This is for an unbounded parabola; a ${\rm sech}^2$ barrier of the same curvature gives $0.67$, $0.71$ and $0.79$ meV for heights of $10$, $4$ and $2\,kT$.

\emph{Backscattering.} In a region of length $L$ much longer than the mean free path $\lambda$, take the transmission as $\lambda/L$. With density $n$ at one end and absorption at the other, the flux is $\frac12nv_{\rm inj}\lambda/L$. Equating this to $Dn/L$ gives $\lambda=2D/v_{\rm inj}$. With $D=\mu_nkT/q=25.85$ cm$^2$/s, where $\mu_n$ is the mobility, $\lambda=43.0$ nm.

For the short crest region take the transmission as $\lambda/(\lambda+\ell)$. If $\lambda$ did not depend on energy, this factor would cancel in the mean. If instead $\lambda\propto E$, with the same crossing average, slow electrons are turned back more often and the mean over the electrons that are not returned rises by $6.1$ meV, or $16\%$. That energy dependence is an assumption made to size the effect: the same formula gives $+7\%$ for $\lambda\propto E^{1/2}$, a constant scattering time, and $-7\%$ for $\lambda\propto E^{-1/2}$. One $\ell$ for all energies describes a field-free slab. On a falling crest faster electrons can return from farther away, and classical trajectories with elastic isotropic scattering on the parabolic crest give $7$ to $8\%$ for $\lambda\propto E$ and about $1.5\%$ for a constant scattering time.

\section{Part (h): the real device}

\emph{How far may the result be used for a GaN transistor?}

\textbf{Answer.} The mass, nonparabolicity and mobility above are rough typical values for GaN; the crest length and bias are chosen. A gate of 100 nm is longer than the mean free path of about 43 nm estimated in part (g), so transport along such a channel is not ballistic throughout. Near turn-on, backscattering changes the mean over the electrons that are not returned by an amount that depends on the assumed $\lambda(E)$ and on the shape of the crest; the estimates of part (g) range from $-7\%$ to $+16\%$, the last for a field-free 10 nm slab with $\lambda\propto E$. At the higher density of part (f), degeneracy alone raises the film mean to more than twice the nondegenerate value; about $40\%$ of the crossing electrons then lie above the optical phonon energy of GaN, about $92$ meV, so an elastic picture of their motion beyond the crest does not hold. In the ballistic formula, heating enters through the source temperature $T$: with the source at $400$ K, with the electrons still nondegenerate, the film value is $51.70$ meV. The numerical output below lists the values for all three channels.

\section*{Calculated quantities}
\begin{verbatim}
GaN inputs (rough typical values)
effective mass: 0.20 m0
nonparabolicity alpha: 0.30 1/eV
mobility: 1000 cm2/Vs
Chosen inputs
temperature: 300 K
film thickness: 5.0 nm
length over which crest falls by kT: 10.0 nm
eta at crest: -3.0
Main results
kT: 25.85 meV
wire: mean K per crossing 1.0000 kT = 25.85 meV
wire: mean K of electrons present 0.5000 kT
wire: tilted mass tensor, per crossing 1.0000 kT
film: mean K per crossing 1.5000 kT = 38.78 meV
film: mean K of electrons present 1.0000 kT
film: tilted mass tensor, per crossing 1.5000 kT
bulk: mean K per crossing 2.0000 kT = 51.70 meV
bulk: mean K of electrons present 1.5000 kT
bulk: tilted mass tensor, per crossing 2.0000 kT
random gas, barrier 0 kT, d=1: 0.999 +- 0.002 kT
random gas, barrier 0 kT, d=2: 1.496 +- 0.003 kT
random gas, barrier 0 kT, d=3: 1.998 +- 0.003 kT
random gas, barrier 1 kT, d=1: 0.998 +- 0.004 kT
random gas, barrier 1 kT, d=2: 1.497 +- 0.005 kT
random gas, barrier 1 kT, d=3: 1.994 +- 0.006 kT
Film stream at the crest
injection velocity: 1.203e+07 cm/s
source-injected density: 5.377e+10 1/cm2
current per width: 10.36 uA/um
kinetic power per width: 0.402 uW/um
Neglected effects: change of film mean energy
degeneracy: +0.335 meV (+0.86 %)
nonparabolicity: +0.148 meV (+0.38 %)
crest quantum hbar*omega: 14.04 meV
tunnelling and reflection: -0.638 meV (-1.65 %)
mean free path from mobility: 43.0 nm
backscattering, field-free 10 nm slab, path proportional to E: +6.06 meV (+15.6 %)
second subband spacing: 226 meV
second subband, total energy only: +0.037 meV
Degenerate on-state of the film
source-injected density: 5.0e+12 1/cm2
eta: 4.62
mean K per crossing: 3.356 kT = 86.8 meV
Source at 400 K
wire, film, bulk: 34.47, 51.70, 68.94 meV
\end{verbatim}
